# Maximum-overlap selection for a delta-SCF defect excitation, and how aufbau loses it

A neutral divacancy in silicon carbide absorbs near-infrared light by lifting one electron from a filled defect level to an empty one. A mean-field estimate of the energy is the difference between two self-consistent calculations, one for the ground configuration and one for the promoted configuration. This is the delta-SCF method. The second calculation has a difficulty: after each diagonalization someone must decide which orbitals are occupied. If the lowest ones are filled, the aufbau rule, the electron may simply go back. When does that happen, and what rule prevents it?

## Two orbitals by hand

Take one electron of a given spin and two real orthonormal orbitals, $h$ (the future hole) and $l$ (the destination). All other electrons are frozen, and their field is included in a one-electron operator $f$ with

$$f|h\rangle=0,\qquad f|l\rangle=\Delta|l\rangle,\qquad \Delta>0 .$$

The promotion energy is therefore $\Delta$. For a density-density repulsion $V_{ij}$ between sites, define

$$(ab|cd)=\sum_{ij}V_{ij}\,a_ib_i\,c_jd_j .$$

An electron in $\varphi$ contributes to the Hartree-Fock operator of its own spin the term

$$\langle a|G[\varphi]|b\rangle=(ab|\varphi\varphi)-(a\varphi|\varphi b).$$

If $a=\varphi$, the two terms are equal and cancel. An electron does not repel itself, and $G[\varphi]$ gives zero on $\varphi$. For the orthogonal partner $\chi$,

$$\langle\chi|G[\varphi]|\chi\rangle=J-K=\tfrac12\sum_{ij}V_{ij}(\varphi_i\chi_j-\varphi_j\chi_i)^2\equiv D .$$

Expanding the square gives twice the direct term $J$ minus twice the exchange term $K$, and the factor ½ restores $J-K$. The bracket does not change when $\varphi$ and $\chi$ are rotated into each other, so $D$ is the same for every such pair. It is not negative when $V_{ij}\ge0$. Within the two-orbital space, then,

$$F=f+D(1-P),\qquad P=|\varphi\rangle\langle\varphi| .$$

An empty orbital feels the electron and an occupied one does not feel itself. This exact cancellation belongs to Hartree-Fock theory. Approximate density functionals generally lack it, so the criterion below does not carry over to them unchanged. With the electron in $l$, the levels are

$$\epsilon_l=\Delta,\qquad \epsilon_h=D,\qquad \epsilon_l-\epsilon_h=\Delta-D .$$

If $\Delta>D$, the hole lies lower and aufbau refills it. Damping does not help. Suppose the mixed density has a fraction $w$ in $h$ and $1-w$ in $l$. Since $G$ is linear in the density,

$$\epsilon_l-\epsilon_h=(\Delta+wD)-(1-w)D=\Delta-D+2wD .$$

The gap grows as $h$ fills, so each later step makes the same choice and the run ends in the ground state.

The obvious remedy is to choose the orbital that resembles $l$, whatever its energy. Is the iteration then stable? Let the electron start slightly off target, in $\varphi=\cos\theta\,l+\sin\theta\,h$. To first order $P_{hl}=\theta$, so $F_{hl}=-D\theta$, while the diagonal elements change only at second order. First-order perturbation theory gives the angle of the new $l$-like eigenvector:

$$\theta'=\frac{F_{hl}}{\epsilon_l-\epsilon_h}=r\theta,\qquad r=\frac{D}{\epsilon_h-\epsilon_l}=\frac{D}{D-\Delta}.$$

If the density is updated by $P\leftarrow P+\beta(P_{\rm new}-P)$, the error is multiplied by

$$(1-\beta)+\beta r=1-\beta(1-r).$$

There are two regimes, for $D>0$:

- For $\Delta>D$, $r$ is negative. The error shrinks if $0<\beta<2/(1-r)$.
- For $\Delta<D$, $r$ exceeds 1. The error grows for every positive $\beta$.

In the second regime $l$ lies below $h$, so aufbau appears to respect the excitation. The promoted state is nevertheless a repelling fixed point. If $h$ and $l$ have different symmetry and that symmetry is maintained, $\theta$ stays zero and this instability is not triggered. Without such protection, a small admixture is enough to start the drift.

## A six-orbital divacancy

Now let the other electrons respond. Removing adjacent silicon and carbon atoms leaves three carbon and three silicon dangling orbitals. Each contributes one electron in the neutral defect. The ground state considered here is a triplet, with four up and two down electrons. The model is

$$H=\sum_{ij\sigma}h_{ij}c^\dagger_{i\sigma}c_{j\sigma}+\sum_iU_i(n_{i\uparrow}-\tfrac12)(n_{i\downarrow}-\tfrac12)+\sum_{i<j}V_{ij}(n_i-1)(n_j-1),$$

with $V_{ij}=e^2/(4\pi\varepsilon_0\varepsilon_rR_{ij})$ and $V_{ii}=0$.

The parameters are rough, rounded values:

- The silicon level is 1.5 eV above the carbon level. One carbon level is lowered by 0.2 eV, which leaves a single mirror plane, as for a basal divacancy in 4H-SiC.
- The hoppings are −0.5 eV (C-C), −1.0 eV (Si-Si) and −0.15 eV (near C-Si pairs), with none between far C-Si pairs.
- The on-site repulsions are 2.4 eV on carbon and 1.8 eV on silicon.
- The bond length is 1.89 Å and $\varepsilon_r=6.5$. The C-C distance is then 3.086 Å and the C-C repulsion 0.718 eV.

In a single determinant with real density matrices $P^\sigma$, and for $i\ne j$,

$$\langle n_in_j\rangle=n_in_j-\sum_\sigma(P^\sigma_{ij})^2 ,$$

where $n_i$ on the right is the mean occupation. Opposite spins are uncorrelated, so $\langle n_{i\uparrow}n_{i\downarrow}\rangle=n_{i\uparrow}n_{i\downarrow}$. Differentiating the energy with respect to $P^\sigma$ gives

$$F^\sigma_{ij}=h_{ij}+\delta_{ij}\Big[U_i(n_{i,-\sigma}-\tfrac12)+\sum_kV_{ik}(n_k-1)\Big]-V_{ij}P^\sigma_{ij}.$$

Ordinary aufbau iteration gives the ground state at −3.5474 eV. Its two filled down-spin levels are at −1.294 and −0.338 eV, and the lowest empty one is at 1.693 eV. Call the last two $h$ and $l$. Their weights on carbon are 0.89 and 0.97.

## The promotion in the larger model

Promotion changes the down-spin density by $\delta=|l\rangle\langle l|-|h\rangle\langle h|$. The mean-field energy is quadratic in the density, so with ground-state orbitals

$$\Delta=\mathrm{Tr}(F\delta)+\tfrac12\mathrm{Tr}(\delta\,G[\delta]).$$

The first term is $\epsilon_l-\epsilon_h$. In the second, the $hh$ and $ll$ self-terms vanish and the two cross terms each give $-D$. After the factor ½,

$$\Delta=\epsilon_l-\epsilon_h-D=1.693+0.338-0.702=1.329\ \text{eV}.$$

The new Fock operator is $F+G[\delta]$. The hole $h$ now feels the electron in $l$ and rises by $D$; the destination $l$ no longer feels an electron in $h$ and falls by $D$. Therefore

$$\epsilon_l'-\epsilon_h'=\epsilon_l-\epsilon_h-2D=\Delta-D=0.627\ \text{eV}.$$

This is the result of the two-orbital problem, now for diagonal elements in the ground-state orbitals. The direct $h$-$l$ element remains zero, because each of $G[h]$ and $G[l]$ vanishes when it acts on its own orbital. Coupling to third orbitals can still alter the levels, so the sign of $\Delta-D$ is a reliable guide only when that coupling is weak compared with the gap. Here diagonalization gives 0.991 − 0.365 = 0.626 eV, almost the diagonal estimate.

The gap is positive, so aufbau should collapse, and it does: started from the promoted determinant, it converges to −3.5474 eV, the ground-state energy. Taking the difference of the two calculations would then give an excitation energy of zero.

## Selection by overlap

Let $|i_{\rm ref}\rangle$ be the $N_\sigma$ occupied reference orbitals of one spin. For every new orbital $j$, compute

$$p_j=\Big[\sum_{i=1}^{N_\sigma}|\langle i_{\rm ref}|j\rangle|^2\Big]^{1/2}.$$

This is the length of the part of $j$ that lies in the reference occupied space. It does not depend on how the reference orbitals are rotated among themselves, since $p_j^2=\langle j|P_{\rm ref}|j\rangle$. Summed over the complete orthonormal set, $\sum_jp_j^2=\mathrm{Tr}\,P_{\rm ref}=N_\sigma$. The rule is to occupy the $N_\sigma$ orbitals with the largest $p_j$.

The first down-spin selection for the defect is:

| level (eV) | $p_j$ | choice |
|---:|---:|:---|
| −1.280 | 0.9997 | occupied |
| 0.365 | 0.0235 | empty |
| 0.991 | 1.0000 | occupied |
| 1.824 | 0.0000 | empty |
| 2.522 | 0.0068 | empty |
| 2.572 | 0.0000 | empty |

Aufbau would take the first two rows. Maximum overlap takes the first and third, and the choice is clear because the projections are close to 1 or 0. If several orbitals near the cut had similar values, the rule would give no clear identification of the excited state.

The general algorithm is as follows.

1. Converge the ground state. Replace $h$ by $l$ in the occupied set of the chosen spin, and build the starting density and reference from this set.
2. Build and diagonalize $F^\sigma$ for both spins.
3. Compute $p_j$ in each spin channel, occupy the $N_\sigma$ largest, and form $P^\sigma_{\rm new}$.
4. Stop if $P_{\rm new}=P$ within the chosen tolerance. Otherwise set $P\leftarrow P+\beta(P_{\rm new}-P)$.
5. Either keep the initial reference or replace it by the orbitals just selected, and return to item 2.

A moving reference can follow orbitals that change substantially, but it can also drift away step by step. A fixed reference resists drift, but may become a poor guide if relaxation is large. In this example, with $\beta=0.4$, both versions converge to −2.2203 eV in 72 iterations. The excitation energy is

$$-2.2203-(-3.5474)=1.327\ \text{eV},$$

or 934 nm. Relaxing the orbitals lowers the frozen promotion energy by only 0.002 eV. That small number belongs to this model: the polarization of the host is represented by a fixed $\varepsilon_r$, not by orbitals that can respond.

Symmetry is not what keeps this solution excited. If the mirror plane separated it from the ground state, the two determinants would be orthogonal. Their squared overlap is small, $2.8\times10^{-6}$, but not zero.

## What kind of solution has been found?

A self-consistent determinant should be stationary under every small rotation between occupied and empty orbitals. There are $4\times2$ such rotations for up spin and $2\times4$ for down spin. The energy slopes were evaluated in the space of all 225 determinants, and the largest is $6\times10^{-11}$ eV/rad. The excited solution is stationary to numerical accuracy.

It is not a minimum. Let $h$ and $l$ now denote the hole and promoted electron at the converged excited state, and rotate $l$ towards $h$ with the other occupied orbitals fixed. The field felt by this electron is $F-G[l]$, which has expectation values $\epsilon_l$ in $l$ and $\epsilon_h-D$ in $h$. Its $h$-$l$ element is zero at self-consistency. Thus

$$E(\theta)-E(0)=-(\epsilon_l-\epsilon_h+D)\sin^2\theta .$$

With $\epsilon_l=0.986$, $\epsilon_h=0.365$ and $D=0.705$ eV, the coefficient in parentheses is 1.326 eV. The curvature at $\theta=0$ is minus twice this energy, about −2.65 eV/rad², in agreement with a finite-difference test on the full determinant energy. Other rotations go uphill. If the lowest down-spin electron, at −1.280 eV, is turned towards the highest empty level, at 2.572 eV, the same argument gives $E(\theta)-E(0)=(2.572+1.280-D')\sin^2\theta$. Here $D'$ is $J-K$ for that pair, which cannot exceed the largest $V_{ij}$, 0.718 eV, so the energy rises. The state is therefore a saddle, and an energy minimizer free to make this rotation has a downhill path.

Aufbau also fails when started from this converged solution. The hole is still 0.621 eV below the promoted electron, and the run returns to the ground-state energy. Here a better initial guess does not cure the collapse, whereas changing the occupation rule does.

The choice of damping matters as well. For the converged levels,

$$r=\frac{0.705}{0.365-0.986}\approx-1.135,\qquad \beta<\frac{2}{1-r}\approx0.937 .$$

Building and diagonalizing the Fock operator in the pair space after a small rotation gives the same ratio. With no damping, $\beta=1$, the pair error changes sign and grows by about 13 percent per step. The undamped maximum-overlap run indeed fails to converge in 600 iterations. At $\beta=0.4$ the pair factor is $1-0.4\times2.135=0.146$. The limit 0.937 treats this pair in isolation. Coupling to the other rotations shifts it slightly here, and in another system those rotations may impose a lower limit.

## When the first aufbau step looks safe

Reduce the C-C hopping from −0.5 to −0.2 eV and hold all other parameters fixed. The first promoted gap becomes

$$\epsilon_l'-\epsilon_h'=-0.219\ \text{eV}.$$

Now $l$ is below $h$. The first aufbau step keeps the promoted configuration, with squared overlap 0.9998. If the calculation were judged at this point, aufbau would seem to work. Continued to convergence, it reaches the ground state after 144 iterations. This is the outcome expected from the repelling regime of the two-orbital problem.

Maximum overlap with the initial reference does not reach the excited solution either: it fails to converge. After 600 iterations at $\beta=0.4$ its energy is 0.383 eV above the ground state, but this is the energy of an unconverged iterate, not an excitation energy. Selecting the right orbitals does not make a repelling fixed point attractive. Reversing the sign of $\beta$ would not be a general cure: it could stabilize a pair with $r>1$, but it would amplify every error component with $r<1$. The excited stationary point does exist, about 0.49 eV above the ground state, and solving directly for vanishing occupied-empty elements of $F$ finds it. Another remedy is to add $\lambda(1-P)$ to $F$, which leaves the self-consistent solutions unchanged but turns the pair ratio into $r=(D+\lambda)/(\epsilon_h-\epsilon_l+\lambda)$. With $\lambda=-0.7$ eV, which nearly cancels $D$, maximum overlap converges to the excited solution here.

## Accuracy and the real defect

Full diagonalization of the same model gives an excitation energy of 1.322 eV. The delta-SCF value is 0.005 eV higher. The ground and excited determinants have weights of 0.992 and 0.972 in the matching full solutions. The excited determinant has $\langle S^2\rangle=2.007$, close to the triplet value 2. A single determinant is therefore adequate for this transition in this model. The comparison says nothing about correlation with electrons outside the six orbitals.

For real divacancies in 4H-SiC, the zero-phonon line lies roughly at 1.1 eV. The model's 1.33 eV is a vertical energy on a fixed lattice. A rough Huang-Rhys factor of 3 and a phonon energy of 35 meV suggest a relaxation energy of about 0.1 eV, which would bring the estimate to about 1.2 eV. This closeness is not a prediction, because the hopping is an assumed effective parameter: making the C-C hopping 10 percent stronger raises the excitation by 0.14 eV. Real dangling orbitals also mix with the host bands, an effect the model omits and whose size it cannot determine. The thermal energy at 300 K, 0.026 eV, is small compared with the excitation energy.

Changing $\varepsilon_r$ from 6.5 to 9.7, with the on-site repulsions held fixed, moves the excitation energy by less than 0.001 eV. It matters more for the occupation problem. For unchanged orbitals $D$ scales as $1/\varepsilon_r$ and falls from 0.70 to about 0.47 eV, so $\Delta-D$ rises to about 0.86 eV. Stronger screening then puts the hole further below the promoted electron and makes the aufbau choice more firmly wrong, even though the excitation energy hardly changes. The remaining digits are in the numerical output.

## Computed results

```
Si-C bond length 1.89 angstrom; dielectric constant 6.5
C level 0, Si level 1.5, first C shift -0.2 eV
hopping C-C -0.5, Si-Si -1.0, C-Si -0.15 eV
on-site U: C 2.4, Si 1.8 eV; damping beta 0.4
C-C distance 3.086 angstrom, V_CC 0.7178 eV
C-Si near distance 3.619 angstrom, V 0.6121 eV
C-Si far distance 4.756 angstrom, V 0.4658 eV
ground energy -3.547396 eV, iterations 61
ground up levels (eV): [-1.729 -1.017 -0.075 -0.051  2.532  2.539]
ground down levels (eV): [-1.294 -0.338  1.693  1.816  2.552  2.565]
h level -0.3383, l level 1.6930 eV
weight on C sites: h 0.890, l 0.969
J-K of ground orbitals h,l: 0.7024 eV
frozen promotion energy: 1.3290 eV
first promoted Fock gap l-h: 0.6267 eV
first down-spin selection: level (eV), projection p
    -1.2796  0.9997
     0.3649  0.0235
     0.9907  1.0000
     1.8241  0.0000
     2.5221  0.0068
     2.5716  0.0000
MOM energy -2.220334 eV, iterations 72
initial-reference MOM energy -2.220334 eV, iterations 72
aufbau energy from promotion -3.547396 eV, iterations 64
aufbau energy from MOM state -3.547396 eV, iterations 65
delta-SCF excitation 1.3271 eV = 934.3 nm
orbital relaxation lowering 0.0019 eV
MOM down levels (eV): [-1.28   0.365  0.986  1.823  2.528  2.572]
MOM occupied down indices (from 0): [0 2]
MOM hole level 0.3646, electron level 0.9860 eV
J-K at MOM state 0.7051 eV
largest energy slope 5.6e-11 eV/rad
hole-electron curvature -2.6530 eV/rad^2
pair ratio r -1.1347, measured -1.1347
pair damping limit beta < 0.9369
undamped MOM converged False, iterations 600
MOM S^2 2.0073; squared overlap with ground 2.78e-06
full-model excitation 1.3222 eV, S^2 2.0000
matched full states (from 0): 0, 1
determinant weights: ground 0.9924, excited 0.9723
delta-SCF minus full model 0.0049 eV
weak C-C hopping -0.2 eV: first gap -0.2189 eV
weak case first-step excited overlap squared 0.9998
weak aufbau above ground -0.000000 eV, converged True, iterations 144
weak MOM above ground 0.382955 eV, converged False, iterations 600
shift for dielectric constant 9.7: -0.0008 eV
shift for 10% stronger C-C hopping: 0.1375 eV
rough lattice inputs: S 3.0, phonon 0.035 eV
rough lattice relaxation 0.105 eV
thermal energy at 300 K 0.0259 eV
```
